# Why bare lattice perturbation theory has large coefficients, and mean-field links: a numerical check

```python
# Result under test: the large one-loop coefficients of bare lattice QED come
# mainly from the link tadpole Z0 = int d^4k/(2 pi)^4 1/khat^2, and dividing the
# links by u0 = (mean plaquette)^(1/4) removes most of them.
# Lattice units a = hbar = c = 1.  khat_mu = 2 sin(k_mu/2); e2 = bare charge^2;
# m0 = bare Wilson mass (r = 1); xi = 1 Feynman gauge, xi = 0 Landau gauge;
# M = inverse of the averaged fermion propagator at zero momentum.
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad
from scipy.special import ive
from scipy.constants import fine_structure

# ---------- infinite lattice: quadrature on shifted momentum grids ----------
def octant_integrals(N):
    """Means over an N^4 half-shifted grid, using k -> -k symmetry."""
    k1 = 2*np.pi*(np.arange(N//2) + 0.5)/N
    k = np.meshgrid(k1, k1, k1, k1, indexing="ij", sparse=True)
    khat2 = sum(4*np.sin(q/2)**2 for q in k)
    sin2 = sum(np.sin(q)**2 for q in k)
    cosines = sum(np.cos(q) for q in k)
    W = khat2/2
    sunset = (W*cosines - sin2)/(khat2*(W**2 + sin2))
    inside = sum(q**2 for q in k) < 1.0
    return np.array([np.mean(1/khat2), np.mean(sunset),
                     np.mean(np.cos(k[0])/khat2), np.mean(inside/khat2)])

sizes = np.array([16.0, 32.0, 48.0])
raw = np.array([octant_integrals(int(N)) for N in sizes])
powers = np.vstack([sizes**0, sizes**-2, sizes**-4]).T
Z_grid, sunset_F, G1 = np.linalg.solve(powers, raw[:, :3])[0]
heat = lambda t: ive(0, 2*t)**4
Z0 = (quad(heat, 0, 1, epsabs=1e-12)[0]
      + quad(lambda s: heat(1/s)/s**2, 0, 1, epsabs=1e-12)[0])
assert abs(Z0 - Z_grid) < 1e-5
assert abs(Z0 - 0.154933) < 1e-6
assert abs((Z0 - G1) - 1/8) < 1e-5
natural = 1/(16*np.pi**2)
soft_share = raw[2, 3]/Z0
assert abs(soft_share - natural/Z0) < 0.005

# ---------- one-loop mass shift with explicit Dirac matrices ----------
s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1, -1]).astype(complex)
gamma = np.array([np.kron(s2, s1), np.kron(s2, s2), np.kron(s2, s3),
                  np.kron(s1, np.eye(2))])
one = np.eye(4)

def loop_shift(k, volume, m, xi):
    """Tadpole and sunset parts of the mass shift divided by e2."""
    kh = 2*np.sin(k/2)
    kh2 = np.sum(kh**2, axis=1)
    prop = (one - (1 - xi)*kh[:, :, None]*kh[:, None, :]
            / kh2[:, None, None])/kh2[:, None, None]
    vertex = (np.sin(k/2)[:, :, None, None]*one
              + 1j*np.cos(k/2)[:, :, None, None]*gamma)
    dirac = ((m + kh2/2)[:, None, None]*one
             + 1j*np.einsum("km,mab->kab", np.sin(k), gamma))
    S = np.linalg.inv(dirac)
    sun = -np.einsum("kmn,kmab,kbc,knca->", prop, vertex, S, vertex,
                     optimize=True).real/(4*volume)
    tad = 0.5*np.einsum("kmm->", prop)/volume
    return tad, sun

L = 4
V = L**4
n_grid = np.indices((L,)*4)
k_shifted = 2*np.pi*(n_grid.reshape(4, V).T + 0.5)/L
feyn = loop_shift(k_shifted, V, 0.0, 1.0)
land = loop_shift(k_shifted, V, 0.0, 0.0)
assert abs(sum(feyn) - sum(land)) < 1e-12          # gauge independence
assert abs(feyn[0] - land[0]) > 0.01               # the split is not invariant
assert abs(feyn[1] - octant_integrals(L)[1]) < 1e-12

tad_F = 2*Z0
total = tad_F + sunset_F
tad_L = 0.75*tad_F
mean_field_part = 4*(4*Z0 - 4*G1)/8                # 4(1-u0)/e2, u0 = 1-e2<F^2>/8
remainder = total - mean_field_part
assert abs(mean_field_part - 0.25) < 1e-4
assert abs(remainder) < 0.3*total

# ---------- Gaussian photon fields in Landau gauge on a periodic lattice ----------
kf = 2*np.pi*n_grid/L
kf2 = np.sum(4*np.sin(kf/2)**2, axis=0)
kf2[0, 0, 0, 0] = np.inf                           # drops the zero mode
diff = np.exp(1j*kf) - 1
rng = np.random.default_rng(7)

def sample_photon():
    f = np.fft.fftn(rng.normal(size=(4,)+(L,)*4), axes=(1, 2, 3, 4))
    f = f/np.sqrt(kf2)
    f = f - diff*np.sum(np.conj(diff)*f, axis=0)/kf2
    return np.fft.ifftn(f, axes=(1, 2, 3, 4)).real

def fluxes(A):
    return np.array([A[m] + np.roll(A[n], -1, axis=m)
                     - np.roll(A[m], -1, axis=n) - A[n]
                     for m in range(4) for n in range(m+1, 4)])

sites = np.arange(V)
forward = [np.roll(sites.reshape((L,)*4), -1, axis=m).ravel() for m in range(4)]
source = np.tile(one, (V, 1)).astype(complex)

def propagator_zero_momentum(angles, m):
    """Spin-averaged propagator; the hopping norm is at most 4, so the
    fixed-point iteration converges for every field when m > 0."""
    H = sp.csr_matrix((4*V, 4*V), dtype=complex)
    for mu in range(4):
        T = sp.csr_matrix((np.exp(1j*angles[mu].ravel()),
                           (sites, forward[mu])), shape=(V, V))
        H = H + sp.kron(T, (one - gamma[mu])/2, format="csr")
        H = H + sp.kron(T.conj().T, (one + gamma[mu])/2, format="csr")
    x = source/m
    for _ in range(100):
        x = (source + H @ x)/(m + 4)
    residual = np.linalg.norm(source + H @ x - (m + 4)*x)
    assert residual < 1e-3*np.linalg.norm(source)
    return np.sum(source*x).real/(4*V)

m0 = 0.5
n_fields = 60
fields = [sample_photon() for _ in range(n_fields)]
k_periodic = kf.reshape(4, V).T[1:]
finite = 1 - 1/V                                   # missing zero mode

def sampled_mass(e2):
    s = np.array([propagator_zero_momentum(np.sqrt(e2)*A, m0) for A in fields])
    return 1/s.mean(), s.std(ddof=1)/np.sqrt(n_fields)/s.mean()**2

c_finite = sum(loop_shift(k_periodic, V, m0, 0.0))
weak = 0.1
M_weak, err_weak = sampled_mass(weak)
slope, slope_err = (M_weak - m0)/weak, err_weak/weak
assert slope_err < 0.01
# allowance: four standard errors plus the neglected next order in e2
assert abs(slope - c_finite) < 4*slope_err + 0.004

# ---------- stiffness of the cosine photon action, averaged over Gaussian fields ----------
# This tests the one-loop term; the compact action itself is not sampled.
background = np.zeros((4,)+(L,)*4)
background[1] = np.cos(2*np.pi*n_grid[0]/L)
FB = fluxes(background)
step = 0.01
ratios = []
for A in fields:
    F = np.sqrt(weak)*fluxes(A)
    action = lambda t: np.sum(1 - np.cos(F + t*FB))
    ratios.append((action(step) + action(-step) - 2*action(0.0))
                  / (step**2*np.sum(FB**2)))
stiffness = np.mean(ratios)
assert abs(stiffness - (1 - weak*finite/4)) < 1e-3

# ---------- bare and mean-field formulas against the sampled mass ----------
table = []
for e2 in (1.0, 2.0, 4.0):
    P_sample = np.mean([np.cos(np.sqrt(e2)*fluxes(A)).mean() for A in fields])
    P = np.exp(-e2*finite/4)
    assert abs(P_sample - P) < 0.01
    link = np.mean([np.cos(np.sqrt(e2)*A).mean() for A in fields])
    link_formula = np.exp(-e2*loop_shift(k_periodic, V, m0, 0.0)[0]/4)
    assert abs(link - link_formula) < 0.01
    u0 = P**0.25
    m_tilde = (m0 + 4)/u0 - 4
    rest = sum(loop_shift(k_periodic, V, m_tilde, 0.0)) - finite/4
    bare = m0 + e2*c_finite
    improved = u0*(m_tilde + e2*rest)
    M, err = sampled_mass(e2)
    if e2 >= 2:
        assert abs(improved - M) < abs(bare - M)
    table.append((e2, P, P_sample, u0, link, m_tilde, rest, bare, improved, M, err))

print("All quantities in lattice units (a = hbar = c = 1)")
print(f"link tadpole integral Z0 = {Z0:.6f}")
print(f"nearest-neighbour photon function G(1) = {G1:.6f}")
print(f"natural loop size 1/(16 pi^2) = {natural:.6f}")
print(f"coarse-grid estimate of the share of Z0 from |k| < 1 = {100*soft_share:.1f} %")
print("Critical-mass shift coefficients (per e2), infinite lattice:")
print(f"  tadpole, Feynman gauge = {tad_F:.5f}")
print(f"  sunset, Feynman gauge = {sunset_F:.5f}")
print(f"  tadpole, Landau gauge = {tad_L:.5f}")
print(f"  sunset, Landau gauge = {total - tad_L:.5f}")
print(f"  total = {total:.5f}")
print(f"  total in units of 1/(16 pi^2) = {total/natural:.2f}")
print(f"  tadpole share, Feynman = {100*tad_F/total:.1f} %")
print(f"  tadpole share, Landau = {100*tad_L/total:.1f} %")
print(f"  part carried by u0 = {mean_field_part:.5f}")
print(f"  remainder after mean field = {remainder:.5f}")
print(f"  fraction removed = {100*mean_field_part/total:.1f} %")
e2_phys = 4*np.pi*fine_structure
print(f"physical e2 = 4 pi alpha = {e2_phys:.5f}")
print(f"one-loop mass shift at physical e2 = {e2_phys*total:.5f}")
print(f"Sampling: L = {L}, m0 = {m0}, fields = {n_fields}")
print(f"one-loop coefficient c(m0), L = {L}: {c_finite:.4f}")
print(f"sampled slope at e2 = {weak}: {slope:.4f} +- {slope_err:.4f}")
print(f"cosine-action stiffness in Gaussian fields at e2 = {weak}: {stiffness:.5f}")
print(f"  one-loop formula: {1 - weak*finite/4:.5f}")
for e2, P, Ps, u0, link, mt, rest, bare, imp, M, err in table:
    print(f"e2 = {e2:.0f}: plaquette formula {P:.4f}, sampled {Ps:.4f}")
    print(f"  u0 = {u0:.4f}, sampled Landau link = {link:.4f}")
    print(f"  m_tilde = {mt:.4f}, remainder r = {rest:.4f}")
    print(f"  M bare one-loop = {bare:.4f}, mean-field = {imp:.4f}")
    print(f"  M sampled = {M:.4f} +- {err:.4f}")
    print(f"  errors: bare {bare - M:+.4f}, mean-field {imp - M:+.4f}")
print("tests ok")
```

It prints:

```
All quantities in lattice units (a = hbar = c = 1)
link tadpole integral Z0 = 0.154933
nearest-neighbour photon function G(1) = 0.029933
natural loop size 1/(16 pi^2) = 0.006333
coarse-grid estimate of the share of Z0 from |k| < 1 = 4.1 %
Critical-mass shift coefficients (per e2), infinite lattice:
  tadpole, Feynman gauge = 0.30987
  sunset, Feynman gauge = 0.01585
  tadpole, Landau gauge = 0.23240
  sunset, Landau gauge = 0.09331
  total = 0.32571
  total in units of 1/(16 pi^2) = 51.43
  tadpole share, Feynman = 95.1 %
  tadpole share, Landau = 71.4 %
  part carried by u0 = 0.25000
  remainder after mean field = 0.07571
  fraction removed = 76.8 %
physical e2 = 4 pi alpha = 0.09170
one-loop mass shift at physical e2 = 0.02987
Sampling: L = 4, m0 = 0.5, fields = 60
one-loop coefficient c(m0), L = 4: 0.3017
sampled slope at e2 = 0.1: 0.2994 +- 0.0029
cosine-action stiffness in Gaussian fields at e2 = 0.1: 0.97588
  one-loop formula: 0.97510
e2 = 1: plaquette formula 0.7796, sampled 0.7803
  u0 = 0.9396, sampled Landau link = 0.9464
  m_tilde = 0.7891, remainder r = 0.0476
  M bare one-loop = 0.8017, mean-field = 0.7861
  M sampled = 0.7836 +- 0.0025
  errors: bare +0.0181, mean-field +0.0025
e2 = 2: plaquette formula 0.6077, sampled 0.6088
  u0 = 0.8829, sampled Landau link = 0.8957
  m_tilde = 1.0967, remainder r = 0.0424
  M bare one-loop = 1.1035, mean-field = 1.0432
  M sampled = 1.0363 +- 0.0045
  errors: bare +0.0672, mean-field +0.0070
e2 = 4: plaquette formula 0.3693, sampled 0.3706
  u0 = 0.7796, sampled Landau link = 0.8022
  m_tilde = 1.7725, remainder r = 0.0329
  M bare one-loop = 1.7069, mean-field = 1.4843
  M sampled = 1.4686 +- 0.0073
  errors: bare +0.2383, mean-field +0.0157
tests ok
```
